\section*{Flexural resistivity: what moves it, and which way?}

I take a free-standing flat sheet with massless Dirac carriers and ask how its flexural resistivity responds when I change temperature, density, tension or mirror symmetry, one at a time. The last change leads to a buckled sheet of the silicene or germanene type.

\subsection*{Premises}

Reflection through the sheet reverses the height $h$, so in the flat sheet the carrier potential is even in $h$. I use
\begin{equation}
V=\tfrac12 D\,|\nabla h|^2 ,\qquad \omega_q=(\kappa/\rho_m)^{1/2}q^2 ,
\end{equation}
with in-plane displacements frozen in $V$, a constant screened $D$, classical occupation, elastic Born scattering, degenerate carriers and spin-valley degeneracy 4. Here $\kappa$ is the bending stiffness, $\rho_m$ the areal mass density, $v$ the Dirac velocity and $k_F=(\pi n)^{1/2}$. The height spectrum per unit area is
\begin{equation}
\langle|h_k|^2\rangle=\frac{k_BT}{\kappa k^2(k^2+q_c^2)} .
\end{equation}
Under tension $\gamma$ this is the harmonic spectrum with $q_c=(\gamma/\kappa)^{1/2}$.

Without tension, anharmonicity sets the cutoff. Integrating out in-plane displacements gives the one-loop stiffness correction
\begin{equation}
\delta\kappa(q)=\frac{k_BT\,Y}{\kappa}\int\!\frac{d^2k}{(2\pi)^2}\frac{\sin^4\theta}{|\mathbf q+\mathbf k|^4}=\frac{3k_BT\,Y}{16\pi\kappa q^2},
\end{equation}
where $Y$ is the two-dimensional Young modulus and $\theta$ the angle between $\mathbf q$ and $\mathbf k$. It equals $\kappa$ at $q_*=(3k_BTY/16\pi\kappa^2)^{1/2}$. My model rule is to take $q_c$ as the larger of $q_*$ and $(\gamma/\kappa)^{1/2}$, with the same spectral form in both cases.

\subsection*{The law I will use}

Gaussian pairing gives two equal terms in the spectrum of $V$. With $\mathbf p=\mathbf q-\mathbf k$,
\begin{equation}
S(q)=\frac{D^2}{2}\Big(\frac{k_BT}{\kappa}\Big)^2\!\int\!\frac{d^2k}{(2\pi)^2}\frac{(\hat{\mathbf k}\cdot\hat{\mathbf p})^2}{(k^2+q_c^2)(p^2+q_c^2)} .
\end{equation}
I write $\mathbf k\cdot\mathbf p=(q^2-k^2-p^2)/2$ and use partial fractions in $k^2$ and $p^2$. The infrared logarithms of the separate pieces cancel, which leaves
\begin{equation}
S(q)=\frac{D^2}{4\pi q^2}\Big(\frac{k_BT}{\kappa}\Big)^2F(q/q_c),
\end{equation}
\begin{equation}
F(x)=\frac{x^2}{4}\Big[x^2\ln x^2-2(1+x^2)\ln(1+x^2)+\frac{2(x^2+2)^2\,\mathrm{arsinh}(x/2)}{x\sqrt{x^2+4}}\Big].
\end{equation}
For large $x$, $F(x)-\ln x\to0$.

For scattering angle $\theta$, $q=2k_F\sin(\theta/2)$. The Dirac overlap is $(1+\cos\theta)/2$ and the transport weight is $1-\cos\theta$, so
\begin{equation}
\frac1\tau=\frac{k_F}{2\pi\hbar^2v}\int_0^{2\pi}\!d\theta\,S(q)\,\frac{\sin^2\theta}{2},\qquad
\varrho=\frac{\pi\hbar}{e^2vk_F\tau}.
\end{equation}
Substituting $\theta=2\phi$ and $y=k_F/q_c$, I get
\begin{equation}
\varrho_2=\frac{D^2}{16\pi e^2\hbar v^2}\Big(\frac{k_BT}{\kappa}\Big)^2\frac{\Lambda(y)}{n},
\end{equation}
\begin{equation}
\Lambda(y)=\frac4\pi\int_0^{\pi/2}\!d\phi\,\cos^2\!\phi\;F(2y\sin\phi)\;\to\;\ln y-\tfrac12\quad(y\to\infty).
\end{equation}
The limit contains the logarithm $\ln(k_F/q_c)$. I use it for predictions and the full integral for the calculation.

\subsection*{Reasoning before numbers}

Let $\ell=\ln(k_F/q_c)-\tfrac12$, taken positive.

\textbf{Hotter.} The squared height fluctuations push $\varrho_2$ up as $T^2$. Without tension $q_*\propto T^{1/2}$ also rises, which shortens the logarithm. The local exponent is
\begin{equation}
\frac{d\ln\varrho_2}{d\ln T}=2-\frac1{2\ell}.
\end{equation}
Doubling $T$ should therefore give less than a factor 4.

\textbf{Denser.} The factor $1/n$ lowers $\varrho_2$, while $k_F\propto n^{1/2}$ lengthens the logarithm:
\begin{equation}
\frac{d\ln\varrho_2}{d\ln n}=-1+\frac1{2\ell}.
\end{equation}
Doubling $n$ should give less than a halving.

\textbf{Tighter.} Tension does nothing in this rule until it exceeds $\gamma_*=\kappa q_*^2=3k_BTY/(16\pi\kappa)$. Beyond that it removes $\ln[(\gamma/\kappa)^{1/2}/q_*]$ from the logarithm, so $\varrho_2$ falls. If tension still sets $q_c$ after heating, $y$ stays fixed and doubling $T$ gives exactly 4.

\textbf{Buckled.} The mirror is gone, but my model keeps an inversion centre between the two sublattices. Inversion exchanges the sublattices and maps $h(\mathbf r)$ to $-h(-\mathbf r)$. This forbids a sublattice-independent potential proportional to $\nabla^2h$ and allows
\begin{equation}
V_1=\lambda\,\sigma_z\nabla^2h ,
\end{equation}
where $\sigma_z$ distinguishes the sublattices. A uniform slope is a rigid rotation to first order in $h$, so I start from curvature. I keep this one-phonon term and leave the cone massless. The squared matrix element of $\sigma_z$ is $(1-\cos\theta)/2$. For $y\to\infty$ the spectrum of $\lambda\nabla^2h$ is $\lambda^2k_BT/\kappa$, and
\begin{equation}
\varrho_1=\frac{3\pi\lambda^2k_BT}{4e^2\hbar v^2\kappa}\,K(y),\qquad
K(y)=\frac8{3\pi}\int_0^\pi\!d\phi\,\frac{\sin^4\!\phi\;(2y\sin\phi)^2}{1+(2y\sin\phi)^2}\to1 .
\end{equation}
The cross term with $V$ is odd in $h$ and averages to zero, so the two rates add. Buckling must raise the resistivity. In the same limit,
\begin{equation}
\frac{\varrho_1}{\varrho_2}=\frac{12\pi^2\lambda^2n\kappa}{D^2k_BT\,\ell}.
\end{equation}
The added part is linear in $T$ and independent of $n$, so it should weaken the response to both.

\subsection*{Calculation}

My model sheet has these assumed parameters: $\kappa=$ 2 eV, $Y=$ 40 N/m, $\rho_m=$ 1.5 × 10⁻⁶ kg/m$^2$, $v=$ 5 × 10⁵ m/s, $D=$ 5 eV and, for the buckled case, $\lambda=$ 0.1 eV\,nm. The starting point is 20 K, $n=$ 10¹³ cm$^{-2}$ and no tension. There $k_F/q_c=$ 7.00 and $\varrho_2=$ 0.212 $\Omega$.

I check two premises. At doubled density and 20 K, the phonon energy at $q=2k_F$ is 0.44 of $k_BT$. At 40 K and the starting density, $k_BT$ is 0.019 of the Fermi energy.

The threshold tension is 0.00206 N/m. A tension of 10⁻³ N/m lies below it and changes nothing under the cutoff rule. A tension of 5 × 10⁻³ N/m lies above it, and still does at 40 K.

The table gives new resistivity divided by old. ``Predicted'' uses the limits of $\Lambda$ and $K$; ``calculated'' uses their integrals.

\begin{center}
\begin{tabular}{lccc}
Change & new $k_F/q_c$ & predicted & calculated\\
\hline
Flat: $T$ to 40 K & 4.95 & 3.04 & 3.19\\
Flat: $n$ to 2 × 10¹³ cm$^{-2}$ & 9.89 & 0.620 & 0.606\\
Flat: $\gamma$ to 5 × 10⁻³ N/m & 4.49 & 0.693 & 0.744\\
Flat, at this $\gamma$: $T$ to 40 K & 4.49 & 4 & 4\\
Flat to buckled & 7.00 & 4.80 & 4.61\\
Buckled: $T$ to 40 K & 4.95 & 2.22 & 2.25\\
Buckled: $n$ to 2 × 10¹³ cm$^{-2}$ & 9.89 & 0.921 & 0.917\\
\end{tabular}
\end{center}

Every predicted sign survives the full integrals. In the flat sheet, heating gives less than a factor 4 until tension pins the cutoff; then the factor is 4. With the assumed $\lambda$, the one-phonon part exceeds the two-phonon part. Doubling the density therefore lowers the resistivity of the buckled sheet by a smaller fraction than that of the flat one, and doubling the temperature raises it by a smaller factor.